\section*{The PAW eigenvalue problem and its overlap operator, tested on a well}

\section{A valence wave in a deep well}

An electron in a valence state crosses a region near the nucleus where the potential is deep and its kinetic energy is large. Its wave oscillates rapidly there and varies slowly elsewhere, so a basis of smooth functions spends most of its members on a small part of space. The projector augmented-wave (PAW) method writes the true wave as a linear transform of a smooth one and solves for the smooth one. The price is a generalized eigenvalue problem, because the smooth wave does not carry the norm of the true wave.

A one-dimensional well shows every part of this. Let $v=-V_0$ for $|x|<a$ and $v=0$ for $a<|x|<\ell$, with hard walls at $\pm\ell$. I treat even states and integrate over $0<x<\ell$. All functions are real, and atomic units are used in the algebra. The Hamiltonian is $H=T+v$ with $T=-\tfrac12 d^2/dx^2$. The augmentation region $\Omega$ is $0<x<r$ with $a<r<\ell$, and a subscript $\Omega$ marks an integral over it.

\section{The linear transformation}

Choose energies $\varepsilon_i$ and even partial waves that solve
\begin{equation}
(T+v-\varepsilon_i)\phi_i=0 \quad\text{in }\Omega. \label{pw}
\end{equation}
They need not satisfy the wall condition. To each belongs a smooth $\tilde\phi_i$ that joins $\phi_i$ at $r$ in value, slope and curvature. Define $\Delta_i=\phi_i-\tilde\phi_i$ in $\Omega$ and $\Delta_i=0$ outside.

We want a linear map $\tau$ that turns $\tilde\phi_i$ into $\phi_i$ in $\Omega$ and changes nothing outside. If $\tilde\psi=\sum_i c_i\tilde\phi_i$ in $\Omega$, linearity requires $\psi=\sum_i c_i\phi_i$ there, with the same coefficients. These must be linear functionals of $\tilde\psi$, so $c_i=\langle p_i|\tilde\psi\rangle$ with projectors $p_i$ that vanish outside $\Omega$. Taking $\tilde\psi=\tilde\phi_j$ gives the duality condition, and the map follows:
\begin{equation}
\langle p_i|\tilde\phi_j\rangle=\delta_{ij},\qquad
\psi=\tau\tilde\psi,\qquad \tau=1+\sum_i|\Delta_i\rangle\langle p_i| . \label{tau}
\end{equation}
This defines $\tau$ for every $\tilde\psi$, whether or not the partial waves can represent it.

The levels of $H$ are stationary points of $\langle\psi|H-E|\psi\rangle$. Inserting $\psi=\tau\tilde\psi$ and varying $\tilde\psi$ gives
\begin{equation}
\tau^\dagger H\tau\,\tilde\psi=E\,\tau^\dagger\tau\,\tilde\psi . \label{full}
\end{equation}
The operator on the right is not unity because $\tau$ does not preserve norms.

Equation (\ref{full}) is equivalent to $H\psi=E\psi$ if $\tau$ has an inverse. From (\ref{tau}),
\begin{equation}
\langle p_i|\psi\rangle=\sum_j\left(\delta_{ij}+\langle p_i|\Delta_j\rangle\right)c_j
=\sum_j M_{ij}c_j,\qquad M_{ij}=\langle p_i|\phi_j\rangle, \label{M}
\end{equation}
since $\langle p_i|\Delta_j\rangle=M_{ij}-\delta_{ij}$. If $\det M\neq0$, the numbers $\langle p_i|\psi\rangle$ fix the $c_j$, and $\tilde\psi=\psi-\sum_j\Delta_jc_j$ is the inverse map. Then $\tau^\dagger$ can be removed from (\ref{full}), and the spectrum is that of $H$, core levels included, for any finite number of partial waves. If $\det M=0$, take $c\neq0$ with $Mc=0$ and set $f=-\sum_j\Delta_jc_j$. Then $\langle p_i|f\rangle=-\sum_j(M_{ij}-\delta_{ij})c_j=c_i$, so $f\neq0$ but $\tau f=f+\sum_i\Delta_ic_i=0$, and the transformation fails.

\section{From the full problem to the PAW equation}

Equation (\ref{full}) still contains products of rapidly varying $\Delta_i$ with the smooth basis. To separate them, expand for a Hermitian operator $A$ that is local or differential:
\begin{align}
\tau^\dagger A\tau={}&A+\sum_i|p_i\rangle\langle\Delta_i|A+\sum_iA|\Delta_i\rangle\langle p_i|\nonumber\\
&+\sum_{ij}|p_i\rangle\langle\Delta_i|A|\Delta_j\rangle\langle p_j| . \label{expand}
\end{align}
Let $P=\sum_j|\tilde\phi_j\rangle\langle p_j|$ in $\Omega$, and insert $1=P+(1-P)$ beside $A$ in the two linear terms. The parts with $P$ have the form of the last term. Their coefficients add to
\begin{equation}
\langle\Delta_i|A|\Delta_j\rangle+\langle\Delta_i|A|\tilde\phi_j\rangle+\langle\tilde\phi_i|A|\Delta_j\rangle
=\langle\phi_i|A|\phi_j\rangle_\Omega-\langle\tilde\phi_i|A|\tilde\phi_j\rangle_\Omega, \label{coef}
\end{equation}
as follows on writing $\phi_i=\tilde\phi_i+\Delta_i$ on the right. Hence
\begin{align}
\tau^\dagger A\tau={}&A+\sum_{ij}|p_i\rangle\left(\langle\phi_i|A|\phi_j\rangle_\Omega-\langle\tilde\phi_i|A|\tilde\phi_j\rangle_\Omega\right)\langle p_j|+R_A,\nonumber\\
R_A={}&\sum_i|p_i\rangle\langle\Delta_i|A(1-P)+\text{h.c.} \label{identity}
\end{align}
For $A=T$ the region integrals are read as $\langle f|T|g\rangle_\Omega=\tfrac12\int_0^rf'g'\,dx$, which is symmetric in $f$ and $g$. No surface term appears with $\Delta_i$, because it vanishes at $r$.

The identity (\ref{identity}) involves no approximation. The PAW step is to drop $R_A$. This is justified if $Pf=f$ in $\Omega$ for all functions $f$ admitted to the variation, because every matrix element of $R_A$ between such functions is zero. It is not enough that the solution alone has this property: the conjugate term in $R_A$ acts on the variation $\delta\tilde\psi$. With finitely many partial waves and a flexible basis the condition fails, and the PAW equation is an approximation.

For $A=1$ we obtain the overlap operator
\begin{equation}
S=1+\sum_{ij}|p_i\rangle q_{ij}\langle p_j|,\qquad
q_{ij}=\langle\phi_i|\phi_j\rangle_\Omega-\langle\tilde\phi_i|\tilde\phi_j\rangle_\Omega . \label{S}
\end{equation}
The matrix $q$ restores the norm that smoothing has changed.

For $A=H$ one more freedom is used. The deep $v$ may be replaced by a smooth $\tilde v$ that equals $v$ for $x\ge r$. On functions with $Pf=f$,
\begin{equation}
v-\tilde v=\sum_{ij}|p_i\rangle\langle\tilde\phi_i|v-\tilde v|\tilde\phi_j\rangle_\Omega\langle p_j| \label{swap}
\end{equation}
in the sense of matrix elements. Writing $T+v=T+\tilde v+(v-\tilde v)$ and using (\ref{swap}) adds this coefficient to the one in (\ref{identity}). The sum $-\langle\tilde\phi_i|T+v|\tilde\phi_j\rangle_\Omega+\langle\tilde\phi_i|v-\tilde v|\tilde\phi_j\rangle_\Omega$ is $-\langle\tilde\phi_i|T+\tilde v|\tilde\phi_j\rangle_\Omega$. The result is the PAW equation
\begin{align}
\Big[T+\tilde v+\sum_{ij}|p_i\rangle D_{ij}\langle p_j|\Big]\tilde\psi&=E\,S\,\tilde\psi, \label{paw}\\
D_{ij}=\langle\phi_i|T+v|\phi_j\rangle_\Omega&-\langle\tilde\phi_i|T+\tilde v|\tilde\phi_j\rangle_\Omega . \label{D}
\end{align}

Two limits show the roles of the terms. If all $q_{ij}=0$, then $S=1$ and (\ref{paw}) is an ordinary eigenvalue problem with a separable nonlocal potential: the norm-conserving case. If $\tilde\phi_i=\phi_i$, then $\tau=1$, $q=0$ and $D_{ij}=\langle\phi_i|v-\tilde v|\phi_j\rangle_\Omega$, so the projector term only returns the potential that $\tilde v$ left out.

\section{Projectors that make the reference energies exact}

Duality leaves the shape of the projectors open. Define
\begin{equation}
\chi_j=(\varepsilon_j-T-\tilde v)\tilde\phi_j,\qquad B_{ij}=\langle\tilde\phi_i|\chi_j\rangle_\Omega,\qquad
p_i=\sum_j\chi_j(B^{-1})_{ji}. \label{proj}
\end{equation}
Here $T$ acts as a derivative, and $B$ must be invertible. Duality holds because $\langle p_i|\tilde\phi_k\rangle=\sum_jB_{kj}(B^{-1})_{ji}=\delta_{ki}$. Since curvatures match and $\tilde v(r)=v(r)$, each $\chi_j$ vanishes at $r$.

Now relate $D$ to $B$. Even functions have zero slope at the origin, so integration by parts gives
\begin{equation}
\tfrac12\int_0^r\phi_i'\phi_j'\,dx=\tfrac12\phi_i(r)\phi_j'(r)-\tfrac12\int_0^r\phi_i\phi_j''\,dx , \label{parts}
\end{equation}
and likewise for the pseudo waves. The surface terms are equal and cancel in (\ref{D}). With (\ref{pw}) and $(T+\tilde v)\tilde\phi_j=\varepsilon_j\tilde\phi_j-\chi_j$,
\begin{equation}
D_{ij}=\varepsilon_j\langle\phi_i|\phi_j\rangle_\Omega-\varepsilon_j\langle\tilde\phi_i|\tilde\phi_j\rangle_\Omega+B_{ij}
=\varepsilon_jq_{ij}+B_{ij}. \label{DB}
\end{equation}
$D$ and $q$ are symmetric, but $B$ in general is not: $B_{ij}-B_{ji}=(\varepsilon_i-\varepsilon_j)q_{ij}$.

Put $\tilde\psi=\tilde\phi_k$ and $E=\varepsilon_k$ into (\ref{paw}) inside $\Omega$. Duality selects $j=k$, and (\ref{DB}) gives
\begin{equation}
(T+\tilde v-\varepsilon_k)\tilde\phi_k+\sum_ip_iB_{ik}=-\chi_k+\sum_j\chi_j(B^{-1}B)_{jk}=0 . \label{exact}
\end{equation}
Thus $\tilde\phi_k$ solves the PAW equation at $\varepsilon_k$ and leaves $\Omega$ with the value and slope of $\phi_k$. If a level of $H$ lies at $\varepsilon_k$, (\ref{paw}) reproduces it despite the dropped terms.

The error near a reference energy follows from the logarithmic derivative $L=\psi'(r)/\psi(r)$ of the inner solution. Differentiate $(H-E)\psi=0$ with respect to $E$, with a dot for the derivative: $(H-E)\dot\psi=\psi$. Multiply by $\psi$, integrate over $\Omega$, and integrate by parts twice:
\begin{equation}
-\tfrac12\left[\psi\dot\psi'-\psi'\dot\psi\right]_{x=r}=\langle\psi|\psi\rangle_\Omega
\;\Rightarrow\;
\frac{dL}{dE}=-\frac{2\langle\psi|\psi\rangle_\Omega}{\psi(r)^2}. \label{Ldot}
\end{equation}
For (\ref{paw}) the symmetric projector terms cancel in the same operation, and the source on the right is $S\tilde\psi$. Hence
\begin{equation}
\frac{d\tilde L}{dE}=-\frac{2\langle\tilde\psi|S|\tilde\psi\rangle_\Omega}{\tilde\psi(r)^2}. \label{Ltdot}
\end{equation}
At $E=\varepsilon_k$ the numerator contains $\langle\tilde\phi_k|\tilde\phi_k\rangle_\Omega+q_{kk}=\langle\phi_k|\phi_k\rangle_\Omega$. So $\tilde L$ and $L$ agree there in value and in slope, and
\begin{equation}
\tilde L(E)-L(E)=C(E)\prod_i(E-\varepsilon_i)^2, \label{double}
\end{equation}
with $C$ smooth away from energies where an inner solution vanishes at $r$. The overlap operator is what makes the zeros double.

A level is fixed by $L=L_{\rm out}$, where $L_{\rm out}$ belongs to the outer solution that vanishes at the wall. The argument of (\ref{Ldot}) on $r<x<\ell$ has $r$ as its lower limit, so the sign changes: $dL_{\rm out}/dE=+2\int_r^\ell\psi^2dx/\psi(r)^2$. To first order a change $\delta L=\tilde L-L$ shifts the level by
\begin{equation}
\delta E=\frac{\delta L}{dL_{\rm out}/dE-dL/dE}=\frac{\psi(r)^2}{2\langle\psi|\psi\rangle}\,C(E)\prod_i(E-\varepsilon_i)^2 . \label{shift}
\end{equation}
This derivation does not fix the sign of $C$, and it gives no guarantee that a PAW level lies above the all-electron one; in the example below it lies lower.

\section{When the overlap operator is positive}

The operator $\tau^\dagger\tau$ cannot have negative expectation values, but $S$ can, because $R_1$ was dropped. In $\Omega$ write any $f$ as $f=u+g$ with $u=\sum_ic_i\tilde\phi_i$, $c_i=\langle p_i|f\rangle$, so that $g$ is orthogonal to all $p_i$. Let $w=\sum_ic_i\phi_i$. By (\ref{S}),
\begin{equation}
\langle f|S|f\rangle_\Omega=\langle w|w\rangle_\Omega+2\langle u|g\rangle_\Omega+\langle g|g\rangle_\Omega . \label{pos}
\end{equation}
The minimum over $g$ is at $g=-u_\perp$, where $u_\perp$ is the part of $u$ orthogonal to the projectors, and equals $\langle w|w\rangle_\Omega-\langle u_\perp|u_\perp\rangle_\Omega$. Therefore $S$ is positive if the norm of every true combination $w$ exceeds that of the part of its smooth partner that the projectors cannot represent. Negative elements of $q$ are allowed.

\section{The well, worked through}

Take $V_0=130$ eV, $a=0.6$ \AA, $r=1$ \AA, $\ell=4$ \AA, $\tilde v=0$, and reference energies $\varepsilon_1=-10$ eV and $\varepsilon_2=5$ eV. With $k^2=2(\varepsilon+V_0)$ and $\kappa^2=-2\varepsilon$, the partial wave is $\cos kx$ for $x<a$ and
\begin{equation}
\phi=\cos ka\,\cosh\kappa(x-a)-\frac{k}{\kappa}\sin ka\,\sinh\kappa(x-a),\quad x>a, \label{wave}
\end{equation}
which continues value and slope. For $\varepsilon>0$, $\kappa$ is imaginary and $\phi$ remains real. Setting $\phi(\ell)=0$ gives the all-electron levels; for $E<0$ this reads $k\tan ka=\kappa\coth\kappa(\ell-a)$. The lowest even level is a core state at $-114.34$ eV. The second, at $-8.0981$ eV ($-0.29760$ hartree), is the target; its wave has one node in $\Omega$.

The pseudo waves are $\tilde\phi=c_0+c_1x^2+c_2x^4$. Matching slope and curvature gives $\phi'=2rc_1+4r^3c_2$ and $\phi''=2c_1+12r^2c_2$ at $r$. Subtracting $\phi'/r$ from $\phi''$ leaves $8r^2c_2$, so
\begin{equation}
c_2=\frac{\phi''-\phi'/r}{8r^2},\quad c_1=\frac{\phi'}{2r}-2r^2c_2,\quad c_0=\phi-c_1r^2-c_2r^4, \label{poly}
\end{equation}
with $\phi''(r)=-2\varepsilon\phi(r)$. In the normalization $\phi_i(0)=1$ the integrals are
\begin{align}
(q_{11},q_{12},q_{22})&=(-0.3293,\,-0.5062,\,-0.7353)\ \text{\AA},\nonumber\\
(D_{11},D_{12},D_{22})&=(-7.796,\,-8.036,\,-10.070)\ \text{eV\,\AA}. \label{numbers}
\end{align}
The diagonal $q_{ii}$ are negative: the pseudo waves have more weight in $\Omega$ than the true ones. Equation (\ref{DB}) gives $B_{12}=-8.036+5(0.5062)=-5.505$ eV\,\AA\ and $B_{21}=-8.036-10(0.5062)=-13.098$ eV\,\AA, so $B$ is far from symmetric although $D$ is symmetric.

Expand $\tilde\psi$ in $b_n=\sqrt{2/\ell}\cos k_nx$ with $k_n=(n+\tfrac12)\pi/\ell$, $n=0,1,\dots$, which satisfy the wall condition. With $P_{ni}=\langle b_n|p_i\rangle$, (\ref{paw}) becomes
\begin{equation}
\sum_n\Big[\tfrac12k_n^2\delta_{mn}+\sum_{ij}P_{mi}(D_{ij}-Eq_{ij})P_{nj}-E\delta_{mn}\Big]\tilde c_n=0 . \label{matrix}
\end{equation}
In 160 cosines the smallest eigenvalue of $S$ is 0.18, so the problem is well posed. The PAW value of the target is $-8.0983$ eV ($-0.29761$ hartree), which is $0.18$ meV below the all-electron level.

\subsection{Reading the errors}

Equation (\ref{shift}) can be tested by moving $\varepsilon_1$ with $\varepsilon_2$ held at 5 eV. With $\varepsilon_1$ on the level the error falls to $7\times10^{-10}$ eV. With $\varepsilon_1$ lower by 0.4 and 0.8 eV the errors are $-8.07$ and $-32.2$ $\mu$eV. Their ratio is 3.99, and the corresponding power is 1.996, against 2 expected. Dividing each error by $(E-\varepsilon_1)^2(E-\varepsilon_2)^2$ gives
\begin{equation}
\frac{-8.07\times10^{-6}}{(0.4)^2(13.10)^2}\approx\frac{-3.22\times10^{-5}}{(0.8)^2(13.10)^2}\approx\frac{-1.81\times10^{-4}}{(1.90)^2(13.10)^2}\approx-2.9\times10^{-7}\ \text{eV}^{-3}, \label{pref}
\end{equation}
where the third entry is the original choice $\varepsilon_1=-10$ eV. One prefactor describes all three. It does not carry over to other levels, since $C(E)$ and $\psi(r)^2$ change: the third level, at 4.07 eV, has an error of $-3.3$ $\mu$eV, and the fourth, at 15.05 eV and outside the reference range, has $-2.1$ meV. With the projector at $-10$ eV alone, the target error is $-40$ meV, about 220 times that with two.

\subsection{What the overlap does}

For the target, the plain norm of $\tilde\psi$ is 1.584 and the projector part of $S$ contributes $-0.584$; together they give 1. If $S$ is replaced by 1 with $D$ unchanged, the lowest level moves to $-5.77$ eV, 2.3 eV too high. The Rayleigh quotient sets a limit on this shift. The PAW solution has energy expectation $-8.098$ eV at $S$-norm 1, so its quotient with the plain norm is $-8.098/1.584=-5.11$ eV. This is an upper bound on the lowest level without $S$, so the level can rise by at most 3.0 eV. The computed rise of 2.3 eV respects the bound, which does not by itself fix the size of the shift.

The rebuilt wave $\tau\tilde\psi$ has norm 1.00095. The excess is the expectation value of the dropped term $R_1$, since $\tau^\dagger\tau=S+R_1$. After normalization its overlap with the true wave differs from 1 by $3\times10^{-7}$.

\subsection{The core level and the size of the basis}

No PAW level lies below the target: the core state is absent from (\ref{paw}), whose partial waves were made for energies more than 100 eV higher. The full problem (\ref{full}) keeps it, as $\det M=0.051$ is not zero. Its core error is 4.2 meV with 250 cosines and 0.52 meV with 500, a factor of 8. This is the expected rate. The cosines expand $\tilde\psi$, and for the core state the subtracted terms $\Delta_jc_j$ do not cancel the jump in curvature at the potential step. The coefficients of $\tilde\psi$ therefore fall as $k_n^{-3}$, and the omitted energy, a sum of $k_n^2k_n^{-6}$, falls as the inverse cube of the basis size. For the target, the terms $\Delta_jc_j$ subtracted in $\tilde\psi$ remove most of the jump, and the full problem with 500 cosines is within $10^{-9}$ eV of the all-electron level.

The gain in basis size appears when the same cosines are used with and without augmentation. With 10 of them the plain expansion of $H$ misses the target by 3.6 eV and PAW by 0.41 meV. With 40 the errors are 22 meV and $-0.18$ meV. The latter has reached the limit set by the partial waves, and more cosines do not reduce it; better placed reference energies can. More partial waves can too, but with $\tilde v=0$ a third one needs a pseudo wave outside the form $c_0+c_1x^2+c_2x^4$. Within that form every $\chi_j$ is an even quartic that vanishes at $r$; such functions span only two dimensions, so three of them make $B$ singular.

\section{From the well to a solid}

In a solid, $\Omega$ becomes a set of non-overlapping spheres, and the partial waves carry atom and angular-momentum labels. The steps leading to (\ref{paw}) are unchanged for a fixed potential. A region radius of about 1 \AA\ and a valence level several eV below zero are of the order met in real atoms. The flat well bottom is not: a nuclear potential is far deeper close to the nucleus. The well also has one electron in a fixed potential. Practical calculations usually freeze the core states and determine the potential self-consistently, which adds errors that this model cannot size. The 0.18 meV found here measures the incompleteness of two partial waves in this well and is not an accuracy estimate for a material. The numerical output below gives the remaining digits.

\section*{Table of computed values}
\begin{verbatim}
well depth 130.0 eV, half-width 0.60 angstrom
region radius 1.00, wall position 4.00 angstrom
reference energies -10.00 and 5.00 eV
all-electron even level 1: -114.341594 eV
all-electron even level 2: -8.098083 eV
all-electron even level 3: 4.074073 eV
all-electron even level 4: 15.049283 eV
target level 2: -0.29759905 hartree
q11, q12, q22: -0.32934, -0.50618, -0.73530 angstrom
D11, D12, D22: -7.79551, -8.03642, -10.07021 eV angstrom
det <p_i|phi_j>: 0.05116 (no unit)
smallest eigenvalue of S: 0.1845 (no unit)
PAW value of level 2: -8.098263 eV, error -1.806e-04 eV
PAW value of level 3: 4.074070 eV, error -3.299e-06 eV
PAW value of level 4: 15.047141 eV, error -2.142e-03 eV
PAW value of target: -0.29760569 hartree
number of PAW levels below the target: 0
target error, one projector at -10.0 eV: -3.959e-02 eV
lowest level with S replaced by 1: -5.7683 eV
error with a reference on the level: 6.8e-10 eV
error with reference 0.8 eV below level: -3.219e-05 eV
error with reference 0.4 eV below level: -8.069e-06 eV
power of the error in that distance: 1.996
full transformation, 250 cosines: core error 4.20e-03 eV, target error 1.15e-09 eV
full transformation, 500 cosines: core error 5.23e-04 eV, target error 1.34e-10 eV
plain norm of pseudo wave: 1.58390 (no unit)
projector part of its S norm: -0.58390 (no unit)
norm of rebuilt wave: 1.000954 (no unit)
1 - overlap of rebuilt and true wave: 3.06e-07 (no unit)
nodes for 0<x<region radius, true and pseudo: 1, 0
10 cosines: target error plain 3.609e+00 eV, PAW 4.093e-04 eV
20 cosines: target error plain 1.841e-01 eV, PAW -1.604e-04 eV
40 cosines: target error plain 2.237e-02 eV, PAW -1.800e-04 eV
\end{verbatim}
